# Deferred Charge and the Trailing Image of a CCD Register: verification in Python

```python
"""
Deferred charge in a charge-coupled register.
At each transfer a fraction eps of every packet stays and joins the next packet.
Results under test, for one packet Q and N transfers (lag k = packets behind lead):
  wells after N transfers : Q C(N,k) (1-eps)^(N-k) eps^k         (binomial)
  signal at fixed output  : Q C(N+k-1,k) (1-eps)^N eps^k         (negative binomial)
  small eps, s = N eps    : both tend to Q exp(-s) s^k / k!
Flat field: eps = 1 - (1 - overscan/last_row)^(1/N), with the first overscan row only.
The program also sizes effects left out of the model, with rough silicon values.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import comb


def clock_register(wells, steps, retained):
    """Clock the wells; return final wells and the charge leaving at each step."""
    output = []
    for _ in range(steps):
        left = retained(wells)
        moved = wells - left
        output.append(moved[-1])
        left[1:] += moved[:-1]
        wells = left
    return wells, np.array(output)


# Symbolic test on a short register, exact polynomials in eps:
# wells at every lag, output at lags 0 to 3
e = sp.Symbol("e")
n_short = 5


def lone_symbolic(length):
    return np.array([sp.Integer(1)] + [sp.Integer(0)] * (length - 1), dtype=object)


wells_sym, _ = clock_register(lone_symbolic(n_short + 1), n_short, lambda q: q * e)
_, out_sym = clock_register(lone_symbolic(n_short), n_short + 3, lambda q: q * e)
for k in range(n_short + 1):
    target = sp.binomial(n_short, k) * (1 - e)**(n_short - k) * e**k
    assert sp.expand(wells_sym[n_short - k] - target) == 0
for k in range(4):
    target = sp.binomial(n_short + k - 1, k) * (1 - e)**n_short * e**k
    assert sp.expand(out_sym[n_short - 1 + k] - target) == 0

# Full-size register
N = 2000
eps = 1e-4
Q = 50000.0
s = N * eps
max_lag = 12
lags = np.arange(max_lag + 1)


def linear_loss(q):
    return q * eps


start = np.zeros(N + 1)
start[0] = Q
wells, _ = clock_register(start, N, linear_loss)
snapshot = wells[::-1]
_, out = clock_register(start[:N], N + max_lag, linear_loss)
trail = out[N - 1:]
binomial = Q * comb(N, lags) * (1 - eps)**(N - lags) * eps**lags
negative_binomial = Q * comb(N + lags - 1, lags) * (1 - eps)**N * eps**lags
poisson = np.array([Q * math.exp(-s) * s**k / math.factorial(k) for k in lags])
assert np.allclose(snapshot[:max_lag + 1], binomial, rtol=1e-9, atol=0)
assert np.allclose(trail, negative_binomial, rtol=1e-9, atol=0)
mean_snapshot = np.dot(np.arange(N + 1), snapshot) / Q
mean_output = np.dot(lags, trail) / Q
assert abs(snapshot.sum() / Q - 1) < 1e-10
assert abs(trail.sum() / Q - 1) < 1e-10
assert abs(mean_snapshot - s) < 1e-10
assert abs(mean_output - s / (1 - eps)) < 1e-10
assert abs(trail[1] / trail[0] - s) < 1e-10

# First corrections to the Poisson limit; tolerance is of second order
for k in range(4):
    pair_term = k * (k - 1) / (2 * s)
    for data, coefficient in ((snapshot, k - s / 2 - pair_term),
                              (trail, -s / 2 + pair_term)):
        correction = eps * coefficient
        error = data[k] / poisson[k] - 1 - correction
        assert abs(error) < 2 * correction**2 + 1e-8

# Uniformly filled array read through the output
_, flat = clock_register(np.full(N, Q), N + 1, linear_loss)
last_row, overscan = flat[N - 1], flat[N]
eps_exact = 1 - (1 - overscan / last_row)**(1 / N)
eps_first_order = overscan / (N * last_row)
assert abs(last_row / (Q * (1 - eps)) - 1) < 1e-10
assert abs(overscan / (Q * (1 - eps) * (1 - (1 - eps)**N)) - 1) < 1e-9
assert abs(eps_exact / eps - 1) < 1e-8

# Neglected: trapped charge growing as the square root of packet charge
def root_loss(q):
    return np.minimum(q, eps * np.sqrt(Q * q))


_, out_root = clock_register(start[:N], N + max_lag, root_loss)
root_trail = out_root[N - 1:]
assert abs(root_trail[0] / Q - (1 - s / 2)**2) < 1e-4
assert root_trail[1] < trail[1] and root_trail[2] > trail[2]

# Neglected: finite release time of traps (rough silicon trap, SI units inside)
trap_depth_eV = 0.44
cross_section_cm2 = 5e-15
dos_mass = 1.08
velocity_mass = 0.26
line_time = 1e-3
kB, qe, me, hbar = const.k, const.e, const.m_e, const.hbar


def thermal_velocity(T):
    return math.sqrt(3 * kB * T / (velocity_mass * me))


def release_time(T):
    Nc = 2 * (dos_mass * me * kB * T / (2 * math.pi * hbar**2))**1.5
    rate = cross_section_cm2 * 1e-4 * thermal_velocity(T) * Nc
    return math.exp(trap_depth_eV * qe / (kB * T)) / rate


def release_time_from_balance(T, fermi_depth_eV=0.35):
    """Equal capture and emission in equilibrium, band filled by quadrature."""
    eta = fermi_depth_eV * qe / (kB * T)
    integral = quad(lambda u: 2 * u**2 / (math.exp(u**2 + eta) + 1), 0, 7,
                    epsabs=0, epsrel=1e-9)[0]
    density = (2 * dos_mass * me * kB * T / hbar**2)**1.5 / (2 * math.pi**2) * integral
    empty_to_full = math.exp((fermi_depth_eV - trap_depth_eV) * qe / (kB * T))
    capture = cross_section_cm2 * 1e-4 * thermal_velocity(T) * density
    return 1 / (capture * empty_to_full)


T_use, T_cold = 273.0, 233.0
for T in (T_use, T_cold):
    assert abs(release_time(T) / release_time_from_balance(T) - 1) < 1e-5
still_trapped = {T: math.exp(-line_time / release_time(T)) for T in (T_use, T_cold)}
packet_volume_um3 = 25.0
packet_density = Q / (packet_volume_um3 * 1e-18)
capture_time = 1 / (cross_section_cm2 * 1e-4 * thermal_velocity(T_use) * packet_density)
assert capture_time < line_time / 100

# Neglected: thermal diffusion out of a gate, one closed and one absorbing end
cells = 300
diagonal = np.full(cells, 2.0)
diagonal[0], diagonal[-1] = 1.0, 3.0
lowest = eigh_tridiagonal(diagonal, -np.ones(cells - 1), eigvals_only=True,
                          select="i", select_range=(0, 0))[0] * cells**2
assert abs(lowest / (math.pi**2 / 4) - 1) < 1e-4
gate_um, mobility, gate_time = 5.0, 1000.0, 3e-6
diffusivity = mobility * kB * T_use / qe
diffusion_time = 4 * (gate_um * 1e-4)**2 / (math.pi**2 * diffusivity)
assert math.exp(-gate_time / diffusion_time) < 1e-6 * eps

# Neglected: dark charge, scaled from 300 K with the intrinsic density at a fixed gap
pixel_um, dark_nA_cm2, gap_eV = 15.0, 0.1, 1.12
dark_300 = dark_nA_cm2 * 1e-9 * (pixel_um * 1e-4)**2 / qe
cooling = (T_use / 300)**1.5 * math.exp(-gap_eV * qe / (2 * kB) * (1 / T_use - 1 / 300))
dark_charge = dark_300 * cooling * N * line_time
column_scatter = 1 / math.sqrt(s * Q)

print(f"Transfers N: {N}")
print(f"Deferred fraction per transfer eps: {eps:.1e}")
print(f"Initial packet Q: {Q:.0f} electrons")
print(f"s = N eps: {s:.3f}")
print(f"Deferred at first transfer: {eps * Q:.1f} electrons")
print("Charge in electrons at lag k:")
print("k  snapshot     output       Poisson      root-law loss")
for k in range(5):
    print(f"{k}  {snapshot[k]:<12.3f} {trail[k]:<12.3f} {poisson[k]:<12.3f} "
          f"{root_trail[k]:.1f}")
print(f"Lead fraction kept: {trail[0] / Q:.6f}")
print(f"Total snapshot charge: {snapshot.sum():.3f} electrons")
print(f"Total output charge, lags 0-12: {trail.sum():.3f} electrons")
print(f"Mean lag, snapshot: {mean_snapshot:.6f} packets")
print(f"Mean lag, output: {mean_output:.6f} packets")
print(f"Output ratio lag 1 / lead: {trail[1] / trail[0]:.6f}")
print(f"Flat field, last image row: {last_row:.2f} electrons")
print(f"Flat field, first overscan row: {overscan:.2f} electrons")
print(f"eps from exact flat-field formula: {eps_exact:.4e}")
print(f"eps from first-order formula: {eps_first_order:.4e}")
print("Rough silicon inputs and neglected effects:")
print(f"Line time: {line_time * 1e3:.1f} ms; readout: {N * line_time:.1f} s")
print(f"Trap depth: {trap_depth_eV:.2f} eV")
print(f"Trap cross-section: {cross_section_cm2:.1e} cm2")
print(f"Masses (density of states, velocity): {dos_mass}, {velocity_mass} m_e")
for T in (T_use, T_cold):
    print(f"Release time at {T:.0f} K: {release_time(T) * 1e6:.1f} us")
    print(f"Still trapped after one line at {T:.0f} K: {still_trapped[T]:.2e}")
print(f"Packet volume: {packet_volume_um3:.0f} um3")
print(f"Capture time in the full packet at {T_use:.0f} K: {capture_time * 1e9:.2f} ns")
print(f"Gate length: {gate_um:.1f} um; mobility: {mobility:.0f} cm2/Vs")
print(f"Diffusivity at {T_use:.0f} K: {diffusivity:.2f} cm2/s")
print(f"Diffusion decay time: {diffusion_time * 1e9:.2f} ns")
print(f"Time per gate: {gate_time * 1e6:.1f} us")
print(f"Time per gate / decay time: {gate_time / diffusion_time:.0f}")
print(f"Pixel: {pixel_um:.0f} um; silicon gap: {gap_eV:.2f} eV")
print(f"Dark current at 300 K: {dark_nA_cm2:.2f} nA/cm2")
print(f"Dark charge over all N transfers at {T_use:.0f} K: {dark_charge:.0f} electrons")
print(f"Poisson noise of output lead: {math.sqrt(trail[0]):.0f} electrons")
print(f"Poisson noise of output lag 1: {math.sqrt(trail[1]):.0f} electrons")
print(f"Column scatter of s from trap numbers: {100 * column_scatter:.1f} %")
print("all assertions hold")
```

It prints:

```
Transfers N: 2000
Deferred fraction per transfer eps: 1.0e-04
Initial packet Q: 50000 electrons
s = N eps: 0.200
Deferred at first transfer: 5.0 electrons
Charge in electrons at lag k:
k  snapshot     output       Poisson      root-law loss
0  40936.128    40936.128    40936.538    40499.8
1  8188.044     8187.226     8187.308     6887.9
2  818.477      819.132      818.731      1548.7
3  54.516       54.663       54.582       500.2
4  2.722        2.737        2.729        210.8
Lead fraction kept: 0.818723
Total snapshot charge: 50000.000 electrons
Total output charge, lags 0-12: 50000.000 electrons
Mean lag, snapshot: 0.200000 packets
Mean lag, output: 0.200020 packets
Output ratio lag 1 / lead: 0.200000
Flat field, last image row: 49995.00 electrons
Flat field, first overscan row: 9062.97 electrons
eps from exact flat-field formula: 1.0000e-04
eps from first-order formula: 9.0639e-05
Rough silicon inputs and neglected effects:
Line time: 1.0 ms; readout: 2.0 s
Trap depth: 0.44 eV
Trap cross-section: 5.0e-15 cm2
Masses (density of states, velocity): 1.08, 0.26 m_e
Release time at 273 K: 49.7 us
Still trapped after one line at 273 K: 1.80e-09
Release time at 233 K: 1690.8 us
Still trapped after one line at 233 K: 5.54e-01
Packet volume: 25 um3
Capture time in the full packet at 273 K: 4.58 ns
Gate length: 5.0 um; mobility: 1000 cm2/Vs
Diffusivity at 273 K: 23.53 cm2/s
Diffusion decay time: 4.31 ns
Time per gate: 3.0 us
Time per gate / decay time: 697
Pixel: 15 um; silicon gap: 1.12 eV
Dark current at 300 K: 0.10 nA/cm2
Dark charge over all N transfers at 273 K: 286 electrons
Poisson noise of output lead: 202 electrons
Poisson noise of output lag 1: 90 electrons
Column scatter of s from trap numbers: 1.0 %
all assertions hold
```
